# Zero-sum rule for steady-state sensitivities in an oxygen discharge model

**Rule.** Let the densities $n_i$ in a well-mixed reactor obey

$$\frac{dn_i}{dt}=F_i(n;k)=\sum_j k_j f_{ij}(n).$$

Every term, feed and pumping included, is proportional to one positive rate parameter $k_j$, and the $f_{ij}$ are continuously differentiable and independent of the parameters. At a steady state with all $n_i>0$ and a nonsingular Jacobian $J_{il}=\partial F_i/\partial n_l$, the logarithmic sensitivities $S_{ij}=\partial\ln n_i/\partial\ln k_j$ exist and satisfy

$$\sum_j S_{ij}=0\qquad\text{for every species } i. \tag{1}$$

## Problem

A model discharge contains ground-state O₂, metastable O₂(a), atoms O and ozone O₃, with densities $x$, $a$, $y$ and $z$. The temperatures are fixed, and the electron density is held at an assumed $n_e$ = 10¹⁰ cm⁻³. The model consists of the eight processes below, all with assumed parameters. Wall losses are written as volume-averaged rates.

| $j$ | Process | Rate per volume | Assumed $k_j$ |
|---|---|---|---|
| 1 | feed of O₂ | $r_1=k_1$ | 3 × 10¹⁷ cm⁻³ s⁻¹ |
| 2 | pumping of each neutral species | $k_2n_i$ | 10 s⁻¹ |
| 3 | e + O₂ → e + 2 O | $r_3=k_3n_ex$ | 5 × 10⁻¹⁰ cm³ s⁻¹ |
| 4 | e + O₂ → e + O₂(a) | $r_4=k_4n_ex$ | 4 × 10⁻¹⁰ cm³ s⁻¹ |
| 5 | O → ½ O₂ at the wall | $r_5=k_5y$ | 100 s⁻¹ |
| 6 | O₂(a) → O₂ at the wall | $r_6=k_6a$ | 20 s⁻¹ |
| 7 | O + 2 O₂ → O₃ + O₂ | $r_7=k_7yx^2$ | 5 × 10⁻³⁴ cm⁶ s⁻¹ |
| 8 | O₂(a) + O₃ → O + 2 O₂ | $r_8=k_8az$ | 5 × 10⁻¹⁵ cm³ s⁻¹ |

(a) Prove the rule.

(b) Find the steady densities.

(c) Compute the sensitivities and check their sums.

(d) From processes 3 to 8 alone, find how the densities respond when feed and pumping are raised by a common factor.

## Solution

### (a) Proof

Since $J$ is nonsingular, the implicit function theorem makes the steady state a locally unique, differentiable function of the parameters. Define

$$M_{il}=n_lJ_{il},\qquad W_{ij}=k_jf_{ij}(n),$$

both in cm⁻³ s⁻¹. Differentiating $F_i(n(k);k)=0$ with respect to $\ln k_j$ gives

$$\sum_l M_{il}S_{lj}+W_{ij}=0.$$

The matrix $M$ is invertible because $\det M=\det J\,\prod_l n_l\neq0$. Hence

$$S=-M^{-1}W. \tag{2}$$

Row $i$ of $W$ sums to $F_i$, which vanishes in the steady state. Therefore

$$\sum_jS_{ij}=-\sum_l(M^{-1})_{il}F_l=0,$$

which is (1).

For a finite factor $\lambda>0$, the form of the balance gives $F(n;\lambda k)=\lambda F(n;k)$. Multiplying all parameters by $\lambda$ thus rescales time and leaves the steady states unchanged. Steady densities cannot determine the common scale of the $k_j$.

### (b) Steady state

The balances are

$$\begin{aligned}
\dot x&=r_1-k_2x-r_3-r_4+\tfrac12r_5+r_6-r_7+2r_8,\\
\dot a&=-k_2a+r_4-r_6-r_8,\\
\dot y&=-k_2y+2r_3-r_5-r_7+r_8,\\
\dot z&=-k_2z+r_7-r_8.
\end{aligned}$$

The combination $2\dot x+2\dot a+\dot y+3\dot z=0$ counts oxygen nuclei and gives

$$2x+2a+y+3z=2k_1/k_2. \tag{3}$$

Put $A=k_2+k_6$ = 30 s⁻¹ and $B=k_2+k_5$ = 110 s⁻¹. The conditions $\dot a=0$ and $\dot y+\dot z=0$ yield

$$a=\frac{k_4n_ex}{A+k_8z},\qquad y=\frac{2k_3n_ex-k_2z}{B}.$$

Inserting these into $\dot z=0$ gives $k_8Dz^2+bz-PA=0$, where

$$P=\frac{2k_3n_ek_7x^3}{B},\qquad D=k_2\left(1+\frac{k_7x^2}{B}\right),\qquad b=DA+k_8(k_4n_ex-P).$$

For $x>0$ the two roots have a negative product, and the positive one is

$$z=\frac{2PA}{b+\sqrt{b^2+4k_8DPA}}.$$

Equation (3) is now an equation in $x$, with right side 6.00 × 10¹⁶ cm⁻³. Its numerical solution is $x$ = 2.543 × 10¹⁶ cm⁻³. There $P$ = 7.47 × 10¹⁴ cm⁻³ s⁻¹, $D$ = 10.03 s⁻¹ and $b$ = 806 s⁻², so that

- $a$ = 3.37 × 10¹⁵ cm⁻³,
- $y$ = 2.31 × 10¹⁵ cm⁻³,
- $z$ = 2.78 × 10¹³ cm⁻³.

The reaction rates in cm⁻³ s⁻¹ are:

| $r_3$ | $r_4$ | $r_5$ | $r_6$ | $r_7$ | $r_8$ |
|---|---|---|---|---|---|
| 1.27 × 10¹⁷ | 1.02 × 10¹⁷ | 2.31 × 10¹⁷ | 6.75 × 10¹⁶ | 7.47 × 10¹⁴ | 4.69 × 10¹⁴ |

### (c) Sensitivities

Order the species as $x,a,y,z$. The operation $n_l\,\partial/\partial n_l$ multiplies each rate by its order in $n_l$, so

$$M=\begin{pmatrix}
-k_2x-r_3-r_4-2r_7&r_6+2r_8&\tfrac12r_5-r_7&2r_8\\
r_4&-k_2a-r_6-r_8&0&-r_8\\
2r_3-2r_7&r_8&-k_2y-r_5-r_7&r_8\\
2r_7&-r_8&r_7&-k_2z-r_8
\end{pmatrix}.$$

Column $j$ of $W$ collects the terms of process $j$:

$$W=\begin{pmatrix}
r_1&-k_2x&-r_3&-r_4&\tfrac12r_5&r_6&-r_7&2r_8\\
0&-k_2a&0&r_4&0&-r_6&0&-r_8\\
0&-k_2y&2r_3&0&-r_5&0&-r_7&r_8\\
0&-k_2z&0&0&0&0&r_7&-r_8
\end{pmatrix}.$$

The densities are positive and $\det J=\det M/(xayz)$ = 1.05 × 10⁶ s⁻⁴ is nonzero, so the rule applies. The units cancel in (2), which gives the following values of $S_{ij}$.

| Parameter | O₂ | O₂(a) | O | O₃ |
|---|---|---|---|---|
| $k_1$ | 0.9994 | 0.9884 | 0.9979 | 2.3760 |
| $k_2$ | -0.9583 | -1.2784 | -1.0486 | -2.5346 |
| $k_3$ | -0.0393 | -0.0435 | 0.9607 | 0.9094 |
| $k_4$ | -0.1119 | 0.8922 | -0.1110 | -0.8951 |
| $k_5$ | 0.0357 | 0.0395 | -0.8724 | -0.8258 |
| $k_6$ | 0.0743 | -0.5921 | 0.0737 | 0.5940 |
| $k_7$ | -0.0008 | -0.0054 | -0.0019 | 0.9998 |
| $k_8$ | 0.0010 | -0.0007 | 0.0017 | -0.6237 |
| **Sum, $j=1,2$** | 0.0411 | -0.2900 | -0.0507 | -0.1586 |
| **Sum, $j=3,\dots,8$** | -0.0411 | 0.2900 | 0.0507 | 0.1586 |

For each species the two partial sums are nonzero and cancel, as (1) requires. The gas-phase and wall reactions without feed and pumping therefore do not obey a zero-sum rule in this model.

### (d) Response to throughput

Multiply $k_1$ and $k_2$ by a common factor $\mu$, which by (3) keeps the density of nuclei fixed. The chain rule and (1) give

$$\left.\frac{d\ln n_i}{d\ln\mu}\right|_{\mu=1}=S_{i1}+S_{i2}=-\sum_{j=3}^{8}S_{ij}.$$

The slopes are 0.0411 for O₂, -0.2900 for O₂(a), -0.0507 for O and -0.1586 for O₃. A small rise in throughput thus increases the model's ground-state O₂ density and lowers the other three, with the largest relative change in the metastables.

As a check that does not use the matrices, solve (3) again at $\mu=\mu_0$ and $\mu=1/\mu_0$, with $\mu_0$ = 1.01. The resulting ozone densities give

$$\frac{\ln\left[z(\mu_0)/z(1/\mu_0)\right]}{2\ln\mu_0}$$

the value -0.1586, in agreement with the slope obtained from the zero-sum rule.